# Diffusion-limited reactive spreading and the fourth-power law

Consider a drop of molten alloy on a solid with which one of its solutes reacts, forming a product that the liquid wets better than the bare solid. Let the rim of the drop advance as fast as this product is laid down, and let the product form as fast as solute reaches the rim. The rate of spreading is then set by diffusion through the wedge of liquid next to the triple line, where solid, liquid and vapour meet. We solve this diffusion problem for a thin drop, show that the speed of the line is proportional to the contact angle, and integrate the resulting equation of motion at fixed volume.

## Premises and conventions

The drop is axisymmetric. The distance from its axis is $r$, the radius of the triple line is $R(t)$, and the local height of the liquid is $h(r,t)$. The contact angle $\theta(t)$ is measured through the liquid and enters all formulas in radians. The concentration $c$ is the number of solute atoms per unit volume of liquid. A dot denotes a time derivative, and the subscript 0 marks a value at $t=0$.

1. **Shape.** The liquid is incompressible and has a fixed volume $V$; the loss of solute is not counted as a change of volume. The solid surface is plane and the surface tension is uniform. Gravity and the stresses of the flow are left out of the pressure balance. The drop is thin, $\theta\ll1$, and we keep the leading order in $\theta$.

2. **Reaction.** The product is a continuous layer of constant thickness $\ell$, flush with the solid surface, and it contains $n_p$ solute atoms per unit volume. It grows at its edge and does not thicken behind it. No solute crosses the free surface or the finished layer. The angle $\theta$ is larger than the equilibrium angle $\theta_e$ on the product and smaller than the equilibrium angle on the bare solid.

3. **Diffusion control.** The reaction takes place in a ring of fixed width $a$ at the rim. It is fast enough to hold the concentration at the inner edge of this ring, $r=R-a$, at the value $c_e$ for which the liquid is in equilibrium with solid and product. We take $a\ll R$ and drop terms that vanish with $a/R$.

4. **Transport.** The solute is carried by the liquid and diffuses according to Fick's law with a constant diffusivity $D$. Its concentration is taken as uniform over the thickness of the drop, so that $c=c(r,t)$.

5. **Quasi-steady profile.** From $t=0$ onward, the concentration is taken to fall at the same rate at all points that keep a fixed ratio $r/R$.

6. **Constant coefficient.** Over the interval considered, the ratio of the speed of the line to the contact angle is held at its initial value.

Premises 1 to 5 yield that ratio, and premise 6 turns the equation of motion into the fourth-power law. The terms dropped in premises 5 and 6 are evaluated afterwards.

Premise 2 fixes the position of the triple line. On a surface of equilibrium angle $\theta_{\rm eq}$, the unbalanced Young force per unit length of line is $\gamma(\cos\theta_{\rm eq}-\cos\theta)$, counted positive outward, where $\gamma$ is the surface tension. This force points outward on the product and inward on the bare solid. The line therefore sits at the edge of the product layer, and $R$ is the radius of both.

## Shape of the thin cap

By premise 1 the pressure in the liquid is uniform. The Young–Laplace equation then requires a constant mean curvature, and the drop is a spherical cap. The sphere has radius $R/\sin\theta$, and the height of the apex is $H=R\tan(\theta/2)$. The volume of the cap is $\pi H(3R^2+H^2)/6$, so that

$$
V=\frac{\pi R^3}{6}\tan\frac{\theta}{2}\left(3+\tan^2\frac{\theta}{2}\right)
=\frac{\pi R^3\theta}{4}\left[1+\frac{\theta^2}{6}+O(\theta^4)\right].
\tag{1}
$$

The second form follows from $\tan(\theta/2)=\theta/2+\theta^3/24+\dots$. At leading order the angle is tied to the radius by

$$
\theta=\frac{4V}{\pi R^3}.
\tag{2}
$$

The height of the spherical surface above the solid is $\sqrt{R^2/\sin^2\theta-r^2}-R\cot\theta$. Expanding it to first order in $\theta$ gives a parabola,

$$
h=\frac{\theta R}{2}\,(1-w)=\frac{2(1-w)V}{\pi R^2},
\qquad w=\frac{r^2}{R^2}.
\tag{3}
$$

The coordinate $w$ runs from 0 on the axis to 1 at the triple line. Since $2\pi r\,dr=\pi R^2\,dw$, the liquid between $w$ and $w+dw$ has the volume $2(1-w)V\,dw$. The volume average of any quantity $q$ is therefore

$$
\langle q\rangle=2\int_0^1(1-w)\,q\,dw ,
\tag{4}
$$

with a weight that does not depend on time.

## Solute transport in the spreading drop

A spreading drop flows, so the solute balance needs the velocity of the liquid. By the volume element just found, the cylinder of coordinate $w$ encloses the volume $V(2w-w^2)$. This volume is constant in time at fixed $w$, so no net liquid crosses a cylinder that expands in proportion to $R$. The radial velocity averaged over the thickness thus equals the velocity of that cylinder:

$$
u=\frac{r}{R}\,\dot R .
\tag{5}
$$

Under premises 2 and 4, the balances of liquid and of solute in an annulus at $r<R-a$ read

$$
\frac{\partial h}{\partial t}+\frac1r\frac{\partial(rhu)}{\partial r}=0,
\qquad
\frac{\partial(hc)}{\partial t}+\frac1r\frac{\partial(rhuc)}{\partial r}
=\frac{D}{r}\frac{\partial}{\partial r}\left(rh\frac{\partial c}{\partial r}\right).
$$

Multiply the first equation by $c$, subtract it from the second, and divide by $h$. The result is

$$
\frac{\partial c}{\partial t}+u\frac{\partial c}{\partial r}
=\frac{D}{rh}\frac{\partial}{\partial r}\left(rh\frac{\partial c}{\partial r}\right).
\tag{6}
$$

The left side is the rate of change seen by a point moving with velocity $u$. By (5) such a point keeps its value of $w$, so the left side is the time derivative at fixed $w$. On the right side we use $r\,\partial/\partial r=2w\,\partial/\partial w$ and $r^{-1}\partial/\partial r=(2/R^2)\,\partial/\partial w$, and insert (3). The prefactor of $h$ cancels, which leaves

$$
\left(\frac{\partial c}{\partial t}\right)_{w}
=\frac{4D}{R^2(1-w)}\,\frac{\partial}{\partial w}\left[w(1-w)\frac{\partial c}{\partial w}\right].
\tag{7}
$$

The change of coordinate has absorbed the advective term. What remains is diffusion in a fixed domain whose thickness falls to zero at the rim.

## The quasi-steady concentration profile

By premise 5 the left side of (7) does not depend on $w$. We write it as

$$
\left(\frac{\partial c}{\partial t}\right)_{w}=-\frac{8DA}{R^2},
\tag{8}
$$

which defines an amplitude $A(t)$ with the dimension of a concentration. Equation (7) becomes

$$
\frac{\partial}{\partial w}\left[w(1-w)\frac{\partial c}{\partial w}\right]=-2(1-w)A.
$$

There is no source or sink on the axis, so the bracket vanishes at $w=0$. One integration gives

$$
w(1-w)\frac{\partial c}{\partial w}=-A\,(2w-w^2),
\qquad\text{that is,}\qquad
\frac{\partial c}{\partial w}=-A\left(1+\frac{1}{1-w}\right).
\tag{9}
$$

A second integration shows that $c$ is a function of time minus $A\,g(w)$, where

$$
g(w)=w-\ln(1-w).
$$

We fix the function of time through the mean concentration $\bar c=\langle c\rangle$. The reaction ring holds a fraction of the volume that tends to $4a^2/R^2$, and the logarithm in $g$ is integrable, so by premise 3 the average may be extended to $w=1$. From (4), $\langle w\rangle=1/3$. The substitution $s=1-w$ gives $\langle-\ln(1-w)\rangle=-2\int_0^1 s\ln s\,ds=1/2$. Hence $\langle g\rangle=5/6$, and

$$
c=\bar c-A\left[g(w)-\frac{5}{6}\right].
\tag{10}
$$

The condition at the reaction ring now determines $A$. At $r=R-a$ we have $1-w=2a/R-a^2/R^2$, so that $g=1+\ln(R/2a)$ up to terms that vanish with $a/R$. Define the supersaturation as the excess of the mean concentration over the equilibrium value, $\Delta c=\bar c-c_e$, and take it to be positive. Setting $c=c_e$ in (10) gives

$$
A=\frac{\Delta c}{\Lambda},
\qquad
\Lambda=\ln\frac{R}{2a}+\frac{1}{6} .
\tag{11}
$$

The size of the drop and the width of the reaction ring enter the amplitude through the single dimensionless number $\Lambda$.

## Speed of the triple line

The number of solute atoms that diffuse outward per unit time through the cylinder of radius $r$ is the Fick flux multiplied by the area $2\pi rh$. With (3) and (9),

$$
Q=-2\pi rhD\,\frac{\partial c}{\partial r}
=-2\pi R\,\theta D\;w(1-w)\frac{\partial c}{\partial w}
=2\pi R\,\theta DA\,(2w-w^2).
$$

At the reaction ring the factor $2w-w^2=1-(1-w)^2$ tends to 1. The supply of solute per unit length of triple line is therefore

$$
J=\frac{Q}{2\pi R}=\theta DA=\frac{D\,\Delta c}{\Lambda}\,\theta .
\tag{12}
$$

This supply matches the loss from the drop. Averaging (8) gives $d\bar c/dt=-8DA/R^2$, and with $V=\pi R^3\theta/4$ this is the same as $V\,d\bar c/dt=-2\pi RJ$.

The factor $\theta$ in (12) comes from the geometry of the wedge. At a distance $y=R-r$ from the line, with $a\le y\ll R$, equations (3), (10) and (11) reduce to

$$
h=\theta y,
\qquad
c=c_e+A\ln\frac{y}{a}.
$$

The gradient is $A/y$, and the cross-section open to diffusion is $\theta y$ per unit length of line. Their product does not depend on $y$, so the same current $D\theta A$ passes every section of the wedge near the line. At a given amplitude, a wedge of half the angle carries half the current.

By premise 2, all of this solute goes into new product. An advance $dR$ adds the volume $\ell\,dR$ of product per unit length of line and consumes $n_p\ell\,dR$ solute atoms. Equating this number to $J\,dt$ gives the law of motion

$$
\frac{dR}{dt}=K\theta,
\qquad
K=\frac{D\,\Delta c}{n_p\,\ell\,\Lambda}.
\tag{13}
$$

The ratio $\Delta c/n_p$ is dimensionless and $D/\ell$ is a velocity, so $K$ is a velocity. It is proportional to the diffusivity and to the supersaturation. It is inversely proportional to $n_p\ell$, the number of solute atoms needed to coat a unit area of the solid.

## The fourth-power law

Inserting the volume constraint (2) into (13) eliminates the angle:

$$
\frac{dR}{dt}=\frac{4KV}{\pi R^3}.
$$

Multiplication by $4R^3$ turns the left side into a total derivative,

$$
\frac{d(R^4)}{dt}=\frac{16KV}{\pi}.
\tag{14}
$$

By premise 6, $K$ keeps its initial value $K_0$, and by premise 1 the volume is fixed. The right side of (14) is then constant, and integration from $R=R_0$ at $t=0$ gives

$$
\boxed{\;R^4-R_0^4=\frac{16\,K_0V}{\pi}\,t,
\qquad
K_0=\frac{D\,\Delta c_0}{n_p\,\ell\,\Lambda_0}\;}
\tag{15}
$$

with $\Lambda_0=\ln(R_0/2a)+1/6$. Three of the four powers of $R$ come from the fall of the angle at fixed volume, and the fourth comes from the integration. A plot of $R^4$ against $t$ is a straight line whose slope, for a given $K_0$, is proportional to the volume of the drop.

To put the law in scaled form, define the time

$$
t_0=\frac{\pi R_0^4}{16K_0V}=\frac{R_0}{4K_0\theta_0},
\tag{16}
$$

where the second form uses (2). Equations (15) and (2) become

$$
R=R_0\left(1+\frac{t}{t_0}\right)^{1/4},
\qquad
\theta=\theta_0\left(1+\frac{t}{t_0}\right)^{-3/4}.
\tag{17}
$$

For $t\ll t_0$ the radius grows linearly, at the speed $R_0/4t_0=K_0\theta_0$. The power laws $R\propto t^{1/4}$ and $\theta\propto t^{-3/4}$ are the limit of (17) for $t\gg t_0$.

Premise 2 ceases to hold when the angle has fallen to $\theta_e$, because the outward Young force on the product then vanishes. By (2) and (17), this happens at the radius and time

$$
R_e=R_0\left(\frac{\theta_0}{\theta_e}\right)^{1/3},
\qquad
t_e=t_0\left[\left(\frac{\theta_0}{\theta_e}\right)^{4/3}-1\right].
\tag{18}
$$

The law (15) applies to the interval $0\le t\le t_e$.

## Size of the dropped terms

### Variation of the coefficient

Without premise 6, the coefficient $K$ in (13) changes for two reasons: the drop loses solute, and the logarithm grows with $R$. The balance $V\,d\bar c/dt=-2\pi R\,n_p\ell\,\dot R$ integrates to

$$
\Delta c=\Delta c_0\,(1-f),
\qquad
f=\frac{\pi n_p\ell\,(R^2-R_0^2)}{V\Delta c_0},
\tag{19}
$$

where $f$ is the fraction of the initial excess of solute that has gone into the product. From (11), $\Lambda=\Lambda_0+\ln(R/R_0)$. The coefficient is thus a function of the radius,

$$
K(R)=K_0\,\frac{1-f}{1+\Lambda_0^{-1}\ln(R/R_0)} .
\tag{20}
$$

As long as $f<1$, it is positive and decreases as $R$ grows. Equation (14) was obtained without premise 6, and separating its variables gives the time needed to reach a radius $R$:

$$
t=\frac{\pi}{4V}\int_{R_0}^{R}\frac{\rho^3\,d\rho}{K(\rho)} .
\tag{21}
$$

Within this integral $K(R)\le K(\rho)\le K_0$. Replacing $K(\rho)$ by each of its two extremes yields

$$
\frac{16\,K(R)\,V}{\pi}\,t\;\le\;R^4-R_0^4\;\le\;\frac{16\,K_0V}{\pi}\,t .
\tag{22}
$$

The fourth-power law is therefore an upper bound on the radius that follows from premises 1 to 5. The two bounds approach each other when $f\ll1$ and $\ln(R/R_0)\ll\Lambda_0$.

### Departure from the quasi-steady profile

Premise 5 can be checked against the solution it produced. Differentiating (10) at fixed $w$ gives

$$
\left(\frac{\partial c}{\partial t}\right)_{w}
=-\frac{8DA}{R^2}-\left[g(w)-\frac{5}{6}\right]\dot A .
$$

The first term is the one kept in (8). The second was dropped; its volume average is zero, so we measure it by its root mean square. Since $A=\Delta c/\Lambda$, with $d\Delta c/dt=-8DA/R^2$ and $\dot\Lambda=\dot R/R$,

$$
\frac{\dot A}{A}=-\frac{D}{R^2}\,\frac{8+P}{\Lambda},
\qquad
P=\frac{R\dot R}{D},
$$

where $P$ is the Péclet number of the spreading drop. The average of $g^2$ has three parts,

$$
\langle g^2\rangle=\langle w^2\rangle-2\langle w\ln(1-w)\rangle+\langle\ln^2(1-w)\rangle
=\frac{1}{6}+\frac{5}{9}+\frac{1}{2}=\frac{11}{9},
$$

so the variance of $g$ is $11/9-25/36=19/36$. The ratio of the root mean square of the dropped term to the magnitude of the kept term is

$$
\eta=\frac{\sqrt{19}}{48}\,\frac{8+P}{\Lambda}.
\tag{23}
$$

During spreading $P=4KV/(\pi DR^2)$ falls and $\Lambda$ rises, so $\eta$ is largest at $t=0$.

### Compatibility of the premises

Using $P_0=K_0\theta_0R_0/D$ together with (2) and (15), we can rewrite the consumed fraction as

$$
f=\frac{4}{\Lambda_0P_0}\left(\frac{R^2}{R_0^2}-1\right).
\tag{24}
$$

A small $f$ thus sets a lower limit on $P_0$, while a small $\eta$ sets an upper one. At fixed $P_0$ and fixed $R/R_0$, the three quantities $f$, $\Lambda_0^{-1}\ln(R/R_0)$ and $\eta_0$ are each proportional to $1/\Lambda_0$. For a drop that starts with the profile (10), premises 5 and 6 are therefore satisfied together in the limit of a large logarithm. The range of (15) is that of a thin cap of fixed volume obeying premises 2 to 4, with the profile (10) already established at $t=0$, these three quantities small and $\theta>\theta_e$.

## Numerical illustration: a model Cu–Sn–Ti braze on vitreous carbon

Take a Cu–Sn melt with titanium as the reactive solute, resting on vitreous carbon, and let the product be a layer of titanium carbide. The drop has the volume $V$ = 0.1 mm³ and the initial radius $R_0$ = 0.65 mm. The parameters in the following table are assumed round values of a model system, and all the results below belong to that model.

| Assumed parameter | Symbol | Value |
|---|---|---|
| Diffusivity of Ti in the melt | $D$ | 5 × 10⁻⁹ m²/s |
| Initial supersaturation of Ti | $\Delta c_0$ | 5 × 10²⁶ m⁻³ |
| Number density of Ti in the carbide | $n_p$ | 5 × 10²⁸ m⁻³ |
| Thickness of the carbide layer | $\ell$ | 100 nm |
| Width of the reaction ring | $a$ | 100 nm |
| Equilibrium angle on the carbide | $\theta_e$ | 10° |

Equation (2) gives the initial angle $\theta_0$ = 0.464 rad, or 26.6°. At this angle the first correction to the thin-cap volume in (1), $\theta_0^2/6$, is 3.6 %. The logarithm is $\Lambda_0$ = 8.25, and the coefficient in (15) is $K_0$ = 60.6 µm/s. The triple line starts at the speed $K_0\theta_0$ = 28.1 µm/s.

The fourth power of the radius grows at the rate $16K_0V/\pi$ = 0.0309 mm⁴/s, and the time scale (16) is $t_0$ = 5.79 s. By (18), the drop reaches its equilibrium angle at the radius $R_e$ = 0.900 mm after the time $t_e$ = 15.5 s. The next table lists the times needed to reach several radii, first from the fourth-power law and then from the integral (21), which lets $K$ vary.

| $R$ (mm) | $\theta$ (degrees) | $R^4-R_0^4$ (mm⁴) | $t$ from (15) (s) | $t$ from (21) (s) |
|---|---|---|---|---|
| 0.700 | 21.3 | 0.062 | 2.00 | 2.03 |
| 0.750 | 17.3 | 0.138 | 4.47 | 4.62 |
| 0.800 | 14.2 | 0.231 | 7.49 | 7.89 |
| 0.850 | 11.9 | 0.344 | 11.13 | 11.97 |
| 0.900 | 10.0 | 0.478 | 15.50 | 17.04 |

The initial Péclet number is $P_0$ = 3.65, so the ratio (23) starts at $\eta_0$ = 0.13 and falls from there. On reaching $R_e$, the drop has spent 12 % of its excess titanium, and the logarithm has grown by 3.9 %. By (20), the two changes lower the coefficient to $K(R_e)$ = 51.2 µm/s, and the time from (21) exceeds $t_e$ by 10 %.

Since $K(R)\ge K(R_e)$ up to $R_e$, the bounds (22) place the radius at the time $t_e$ between 0.874 mm and 0.900 mm when $K$ is allowed to vary. While the contact angle of the model braze falls from 26.6° to 10° according to the fourth-power law, holding $K$ constant thus overestimates the radius by at most 3.0 %.